# Counting by symmetry: Wyckoff positions, crystal forms and the asymmetric unit

Three counts are the subject of these notes: the points of a Wyckoff position in a conventional cell, the faces of a crystal form, and the asymmetric units in a cell. I derive all three from the way a group splits into cosets, and then work out the form $\{111\}$ for silicon in $m\bar3m$ and for gallium arsenide in $\bar43m$.

## 1. Premises and conventions

I write an isometry of three-dimensional space as $g=(W|w)$, acting on a column vector by
$$ g\,r = Wr+w, \qquad (W|w)(W'|w')=(WW'|Ww'+w), $$
with $W$ orthogonal. A space group $G$ is a group of such isometries whose pure translations $(1|t)$ form a group $T$, with vectors $t$ filling a lattice $L$ spanned by three independent vectors.

The point group $P$ is the set of all linear parts $W$ that occur in $G$. I need two facts about it.

**$P$ is finite.** Conjugating a translation gives
$$ (W|w)(1|t)(W|w)^{-1}=(1|Wt), $$
so $W$ maps $L$ into itself. It also preserves lengths. A lattice has finitely many vectors of a given length, so each of the three basis vectors has finitely many possible images. Their images fix $W$, hence $P$ is finite.

**$P$ is $G/T$.** The map $(W|w)\mapsto W$ is a homomorphism onto $P$. The elements sent to the identity are the translations. So $T$ is a normal subgroup and $P\cong G/T$; in particular, $T$ has $|P|$ cosets in $G$.

The remaining conventions are these.

- The conventional cell has volume $V$ and is half-open, so that its translates fill space without sharing points. Its edge vectors generate a lattice $L_c\subseteq L$ with translation group $T_c$. The cell holds $z$ points of $L$.
- The site group $S$ of a point $x$ is the set of all $g\in G$ with $gx=x$.
- A face is described by its outward normal $n$. The point group acts by $n\mapsto Wn$. A form is the set of all images of one face, placed at equal distances from a common centre.
- The face stabiliser $P_n$ is the set of all $W\in P$ with $Wn=n$. An operation that turns $n$ into $-n$ is not in it, because it carries the face to the opposite face.

Each class of $L$ modulo $L_c$ has one member in the half-open conventional cell. The cell holds $z$ lattice points, so there are $z$ classes, and $T_c$ has index $z$ in $T$.

## 2. The orbit-stabiliser step

Let a finite group $H$ act on a set, let $x$ be an element of the set, and let $H_x$ be the subgroup that fixes $x$. For $h,h'\in H$,
$$ hx=h'x \iff h^{-1}h'x=x \iff h^{-1}h'\in H_x \iff hH_x=h'H_x . $$
Two group elements therefore give the same image of $x$ when they lie in the same left coset of $H_x$, and different images otherwise. The images correspond one to one to the cosets. Each coset has $|H_x|$ elements and together they make up $H$, so
$$ |Hx|=\frac{|H|}{|H_x|}. $$

**Faces of a form.** I put $H=P$ and let it act on outward normals. The orbit of $n$ is the set of normals of the form, and the number of faces is
$$ N=\frac{|P|}{|P_n|}. $$

## 3. Multiplicity of a Wyckoff position

The group $G$ is infinite, and so is the orbit $Gx$, so I can't insert $G$ into the formula directly. I first bundle the points of $Gx$ into translation classes $Ty$, where $y\in Gx$.

Since $T$ is normal, $gT=Tg$, and therefore
$$ g(Ty)=T(gy). $$
So $G$ permutes the classes. Translations leave each class where it is, which means that the finite group $G/T\cong P$ acts on the set of classes. It connects all of them, because every point of the orbit has the form $gx$.

Next I need the stabiliser of the class $Tx$ in $G/T$. A coset $gT$ belongs to it when $gx=tx$ for some $t\in T$. Then $t^{-1}g$ fixes $x$, so $g=ts$ with $s\in S$. Because $T$ is normal, $gT=tsT=sT$. Every coset in the stabiliser thus comes from an element of $S$, and every element of $S$ gives such a coset.

Different elements of $S$ give different cosets. If $sT=s'T$, then $s^{-1}s'$ is a translation that fixes $x$. A nonzero translation fixes no point, so $s=s'$. The stabiliser therefore has $|S|$ elements. The same argument shows that $S$ is finite and isomorphic to the group of its linear parts.

The orbit-stabiliser step now gives
$$ \text{number of translation classes in } Gx=\frac{|P|}{|S|}. $$

One class is the shifted lattice $y+L$. It splits into $z$ classes modulo $L_c$, and each of these has one point in the half-open conventional cell. Hence every translation class contributes $z$ points, and the multiplicity per conventional cell is
$$ M=\frac{z\,|P|}{|S|}. $$

I didn't assume that $G$ contains operations $(W|0)$ for all $W\in P$. The result thus covers space groups with glide planes and screw axes on the same footing. What matters is the group of operations that really fix the point, and this can be smaller than $P$ for every point of space.

## 4. Volume of the asymmetric unit

For a countable group $H$ of isometries I call a measurable set $F$ a fundamental domain if its images $hF$ cover space and if two different images overlap at most in a set of zero volume. An asymmetric unit is a fundamental domain of $G$.

**Existence.** A nonidentity isometry fixes no point, a point, a line or a plane. $G$ is countable, since it consists of $|P|$ cosets of $T$. The points fixed by some nonidentity element therefore have zero total volume, and I can choose a point $x$ with a trivial site group. Define
$$ A=\{\,r:\ |r-x|\le|r-gx|\ \text{for all } g\in G\,\}. $$
The orbit $Gx$ is a finite union of shifted lattices, so every $r$ has a nearest orbit point $gx$, and then $g^{-1}r\in A$. The images of $A$ cover space. Two different images $gA$ and $hA$ meet in points equidistant from the distinct points $gx$ and $hx$. These lie in a plane, which has zero volume. So $A$ is an asymmetric unit.

**Equal volumes.** Let $F$ and $F'$ be fundamental domains of the same group $H$. I cut $F$ up with the images of $F'$ and move the pieces back:
$$ \operatorname{vol}F=\sum_{h\in H}\operatorname{vol}(F\cap hF')
=\sum_{h\in H}\operatorname{vol}(h^{-1}F\cap F')=\operatorname{vol}F'. $$
The first equality uses the covering by $F'$, the second the invariance of volume under isometries, and the third the covering by $F$.

**Subgroups.** Let $K$ be a subgroup of $H$ with finite index $m$, and write $H$ as the disjoint union of the cosets $Kh_1,\dots,Kh_m$. The set $F_K=h_1F\cup\dots\cup h_mF$ is a fundamental domain of $K$, because the images $kh_iF$ run through all images of $F$ under $H$ once. Its parts overlap in zero volume, so
$$ \operatorname{vol}F_K=m\operatorname{vol}F . $$

I apply this to $K=T_c$ and $H=G$. The conventional cell is a fundamental domain of $T_c$ and has volume $V$. The index is the product of the index of $T$ in $G$ and that of $T_c$ in $T$, namely $|P|z$. Therefore
$$ \operatorname{vol}A=\frac{V}{z\,|P|}. $$

Dividing the cell volume by $M$ connects this with the previous section:
$$ \frac{V}{M}=|S|\operatorname{vol}A . $$
The volume available per point of a Wyckoff position is $|S|$ asymmetric units. For a general position $|S|=1$, and there is one point per asymmetric unit.

## 5. The form $\{111\}$ in the two cubic point groups

I use Cartesian axes along the cube edges. The normal of the face $(hkl)$ then has the direction $(h,k,l)$, and a bar over an index denotes a minus sign.

The elements of $m\bar3m$ are the signed permutations
$$ W=D\,\Pi,\qquad D=\operatorname{diag}(s_1,s_2,s_3),\quad s_i=\pm1, $$
where $\Pi$ permutes the three coordinates. There are $3!$ permutations and $2^3$ choices of sign, so the order is $3!\,2^3=$ 48.

The elements of $\bar43m$ are those with
$$ s_1s_2s_3=+1 . $$
They form a subgroup: in a product
$$ D\Pi D'\Pi'=D(\Pi D'\Pi^{-1})\,\Pi\Pi', $$
the middle bracket is $D'$ with its entries rearranged, so the sign products multiply. The third sign is fixed by the other two, and the order is $3!\,2^2=$ 24. I call the elements with $s_1s_2s_3=+1$ even and the others odd.

Take the face $(111)$, with $n=(1,1,1)/\sqrt3$. A permutation leaves $n$ unchanged, so
$$ Wn=\frac{1}{\sqrt3}(s_1,s_2,s_3). $$
This equals $n$ when all three signs are $+1$. The face stabiliser consists of the six permutation matrices: the identity, two threefold rotations about $[111]$ and three mirror reflections in planes that contain $[111]$. This is the group $3m$. All six matrices are even, so the stabiliser is the same in both point groups. The numbers of faces are
$$ N(m\bar3m)=\frac{3!\,2^3}{3!}=8,\qquad N(\bar43m)=\frac{3!\,2^2}{3!}=4 . $$

In $m\bar3m$ the normals carry all eight sign combinations, and the form is an octahedron. In $\bar43m$ they carry the four even combinations,
$$ (111),\quad(1\bar1\bar1),\quad(\bar11\bar1),\quad(\bar1\bar11), $$
and the form is a tetrahedron. The four opposite faces make up a second form, $\{\bar1\bar1\bar1\}$. The octahedron of the larger group thus splits into two tetrahedra when the odd operations are removed.

The orientation of the faces matters in this count. If I ask for pairs $\pm n$ instead, the stabiliser in $m\bar3m$ also includes the six operations with all signs negative. It doubles, and the number of pairs is 4. In $\bar43m$ these operations are odd and absent, so the stabiliser keeps six elements and the number of pairs is again 4. Counting unoriented plane directions doesn't distinguish the two groups; counting faces does.

## 6. Atomic positions in the two structures

Both structures have the face-centred cubic lattice $L$. In units of the cell edge $a$, its vectors have components that are multiples of $1/2$ with an integer sum. The lattice points in the cell are $(0,0,0)$, $(0,\tfrac12,\tfrac12)$, $(\tfrac12,0,\tfrac12)$ and $(\tfrac12,\tfrac12,0)$, hence $z=4$. With
$$ d=(\tfrac14,\tfrac14,\tfrac14), $$
I take atoms at $L$ and at $L+d$: silicon on both sets in the diamond structure, gallium on the first and arsenic on the second in the zinc-blende structure.

For even $W$, the vector $Wd-d$ has either no nonzero component or two components equal to $-\tfrac12$. It lies in $L$, so $(W|t)$ with $t\in L$ maps each of the two sets onto itself. For odd $W$, the vector $Wd+d$ has either no nonzero component or two components equal to $\tfrac12$. It lies in $L$ too, so $(W|d+t)$ exchanges the two sets. The space groups are therefore
$$ F\bar43m:\ (W|t),\ W\text{ even};\qquad Fd\bar3m:\ (W|t),\ W\text{ even, and }(W|d+t),\ W\text{ odd}. $$
The exchange is a symmetry of the diamond structure, where both sets hold the same element. It isn't one of the zinc-blende structure.

**The atoms.** The origin is fixed by $(W|0)$ with $W$ even. An odd operation moves it to $d+t$, which is nonzero. In both structures the site group of this atom is $\bar43m$, and
$$ M_{\mathrm{Si}}=\frac{4\cdot3!\,2^3}{3!\,2^2}=8,\qquad M_{\mathrm{Ga}}=\frac{4\cdot3!\,2^2}{3!\,2^2}=4 . $$
Arsenic also has multiplicity 4: an even operation $(W|d-Wd)$ fixes the point $d$ for each even $W$. The cell holds eight atoms in either case. They form one orbit in diamond and two in zinc blende.

**Points on the threefold axis.** Let $x=(u,u,u)$ with $0<u<\tfrac18$. An even operation fixes $x$ if $t_i=u(1-s_i)$. This is $0$ or $2u$, and $2u$ lies between $0$ and $\tfrac14$, so it isn't a lattice component. All signs must be $+1$, which leaves the six permutations. An odd operation would need $t_i=u(1-s_i)-\tfrac14$, a number between $-\tfrac12$ and $0$, which again isn't a lattice component. The site group is $3m$, the group that fixes the face $(111)$. The multiplicity is 32 in diamond and 16 in zinc blende.

I can read the diamond result off the form as well. The images of $x$ are the points $L+u(s_1,s_2,s_3)$ with even signs and $L+d+u(s_1,s_2,s_3)$ with odd signs. Each of the eight atoms in the cell is surrounded by four of them, in the directions of the face normals of a tetrahedron.

## 7. Asymmetric units with explicit boundaries

To test the volume rule, I construct the units. Coordinates are again in units of $a$.

**Zinc blende.** Consider the tetrahedron
$$ \Delta:\quad |\zeta|\le\eta\le\xi\le\tfrac12-\eta . $$
Its images cover space. Given any point, I translate it so that its nearest lattice point is the origin. It is then no closer to the lattice points $(\pm\tfrac12,\pm\tfrac12,0)$ and their permutations than to the origin, which means that the sum of the absolute values of any two coordinates is at most $\tfrac12$. A permutation orders the coordinates by absolute value, and an even change of signs makes the two largest ones nonnegative. The point now lies in $\Delta$.

The volume is
$$ \int_0^{1/4}\!d\eta\int_\eta^{1/2-\eta}\!d\xi\int_{-\eta}^{\eta}\!d\zeta
=\int_0^{1/4}2\eta\left(\tfrac12-2\eta\right)d\eta
=\frac{1}{2\cdot4^2}-\frac{1}{3\cdot4^2}=\frac{1}{6\cdot4^2}. $$
The rule gives $1/(z|P|)=1/(4\cdot3!\,2^2)$, the same number.

The agreement also settles the overlaps. Let $c(r)$ be the number of images of $\Delta$ that contain $r$. Covering means $c\ge1$. Moving pieces as in Section 4, the integral of $c$ over an asymmetric unit $A$ equals $\operatorname{vol}\Delta=\operatorname{vol}A$. So $c=1$ apart from a set of zero volume, and $\Delta$ is an asymmetric unit.

**Diamond.** The vertices of $\Delta$ are
$$ A_1=(0,0,0),\quad A_2=(\tfrac12,0,0),\quad A_3=(\tfrac14,\tfrac14,\tfrac14),\quad A_4=(\tfrac14,\tfrac14,-\tfrac14). $$
The odd operation
$$ k:\ (\xi,\eta,\zeta)\mapsto(\tfrac14-\zeta,\ \tfrac14-\eta,\ \tfrac14-\xi) $$
belongs to $Fd\bar3m$. It exchanges $A_1$ with $A_3$ and $A_2$ with $A_4$, so it maps $\Delta$ onto itself. It also changes $f=\xi+2\eta+\zeta$ into $1-f$. The half of $\Delta$ with $f\le\tfrac12$ therefore covers the other half through $k$, and its images cover space.

On the vertices $A_1,\dots,A_4$, the function $f$ takes the values $0,\tfrac12,1,\tfrac12$. The cutting plane $f=\tfrac12$ contains $A_2$ and $A_4$ and meets the edge $A_1A_3$ at its midpoint $(\tfrac18,\tfrac18,\tfrac18)$. The half is the tetrahedron on $A_1$, $A_2$, $A_4$ and this midpoint. Its volume is
$$ \frac16\left|\det\begin{pmatrix}\tfrac12&0&0\\ \tfrac14&\tfrac14&-\tfrac14\\ \tfrac18&\tfrac18&\tfrac18\end{pmatrix}\right|
=\frac16\cdot\frac12\left(\frac1{4\cdot8}+\frac1{4\cdot8}\right)=\frac{1}{6\cdot2^5}, $$
which agrees with $1/(z|P|)=1/(4\cdot3!\,2^3)$. By the same covering argument, this half is an asymmetric unit of diamond.

## 8. Numerical illustration: $\{111\}$ for Si and GaAs

For the angle between faces, let two normals differ in $m$ signs. Then
$$ \cos\theta=\frac{3-2m}{3}. $$
Neighbouring faces of the octahedron, which share an edge, differ in one sign, so $\cos\theta=\tfrac13$. Any two faces of the tetrahedron differ in two signs, so $\cos\theta=-\tfrac13$.

To turn the volume fractions into volumes, I give both structures an assumed model cell edge of 0.5 nm. The volumes in the last row belong to this model; the other entries follow from symmetry alone.

| Quantity | Si, $m\bar3m$ | GaAs, $\bar43m$ |
|---|---|---|
| order of the point group | 48 | 24 |
| order of the stabiliser of $(111)$ | 6 | 6 |
| faces of $\{111\}$ | 8 | 4 |
| angle between normals of faces sharing an edge (degrees) | 70.53 | 109.47 |
| multiplicity of the atom at the origin | 8 | 4 |
| asymmetric units per cell | 192 | 96 |
| volume of the asymmetric unit (ų) | 0.651 | 1.30 |

Passing from silicon to gallium arsenide halves the point group and leaves the stabiliser of $(111)$ intact. The form loses half its faces, and at equal cell edge the asymmetric unit doubles in volume.